# When the Dudarev term creates metastable orbital orderings, and when not

## Definitions and conventions

A crystal has one site per cell and one electron per site, all in one spin channel. The electron lives in a shell of $M$ orthonormal orbitals with distinct crystal-field levels $\varepsilon_0<\varepsilon_1<\dots$, and $\Delta_m=\varepsilon_m-\varepsilon_0$. At each wave vector $k$ the occupied states define a density matrix $\rho_k$ in orbital space, with eigenvalues between 0 and 1. Its average over the Brillouin zone, written $\langle\cdot\rangle$, is the orbital density matrix

$$x=\langle\rho_k\rangle,\qquad \mathrm{Tr}\,x=1 .$$

The Hubbard correction acts inside a sphere around the site. Let each orbital have the same weight $w\le 1$ in its sphere, and neglect tails from neighbouring sites. The occupation matrix in the sphere is then $n=wx$. The Dudarev energy is

$$E_U=\frac U2\,\mathrm{Tr}(n-n^2),$$

where $U$ is the effective parameter. The empty spin channel contributes nothing.

The rest of the functional is represented by a fixed one-body Hamiltonian $\varepsilon+t(k)$, where $\varepsilon$ is the diagonal matrix of levels. The hopping matrix has zero average, $\langle t(k)\rangle=0$, because any average belongs to the levels. The energy per site is

$$E=\langle\mathrm{Tr}[(\varepsilon+t(k))\rho_k]\rangle+E_U .$$

Two questions must be kept apart. In the *restricted* problem $x$ is diagonal. This is the case when the orbitals belong to different representations of the site symmetry and the electronic state keeps that symmetry. In the *unrestricted* problem $x$ may be any density matrix. The number of minima can differ between the two.

The worked example has three orbitals, like $xy$, $xz$, $yz$ in an orthorhombic site, with levels 0, 0.2 and 0.5 eV, bandwidth $W=2$ eV and $w=0.9$. These are round model parameters. Energies are in eV, the natural unit for $U$.

## The Hubbard term alone

Take two occupation matrices $A$ and $B$, with mean $S=(A+B)/2$ and half-difference $D=(A-B)/2$, so that $A=S+D$ and $B=S-D$. The term linear in $n$ cancels when the energy of the mean is compared with the mean of the energies. In the quadratic term the cross products cancel, so $\mathrm{Tr}A^2+\mathrm{Tr}B^2=2\,\mathrm{Tr}S^2+2\,\mathrm{Tr}D^2$. Hence

$$E_U[S]-\tfrac12\big(E_U[A]+E_U[B]\big)=-\frac U2\mathrm{Tr}S^2+\frac U4\big(2\,\mathrm{Tr}S^2+2\,\mathrm{Tr}D^2\big)=\frac U8\,\mathrm{Tr}(A-B)^2 .$$

This is positive for $U>0$ and $A\neq B$: the term is concave, and mixing two occupation matrices costs energy.

Inserting $n=wx$ and defining $u=w^2U$ gives

$$E_U=\frac{Uw}2-\frac u2\mathrm{Tr}\,x^2=\frac U2w(1-w)+\frac u2\big(1-\mathrm{Tr}\,x^2\big). \tag{1}$$

The sphere weight thus reduces the strength of the concave part from $U$ to $w^2U$.

If every site's electron occupies the same orbital $|\varphi\rangle$, then $x=|\varphi\rangle\langle\varphi|$ and $\mathrm{Tr}\,x^2=1$. The second part of (1) vanishes whatever the orientation of $\varphi$. At $U=5$ eV the energy is $2.5\times0.9\times0.1=0.225$ eV for every such orbital. An equal mixture of two orbitals, $x=\mathrm{diag}(\tfrac12,\tfrac12,0)$, has $\mathrm{Tr}\,x^2=\tfrac12$ and costs $0.225+4.05/4=1.2375$ eV. The Hubbard term therefore penalizes mixtures but does not prefer one pure orbital to another.

## The hybridization term alone

For the count, let the hopping be diagonal in the orbitals and equal for all of them, with a flat density of states $1/W$ between $-W/2$ and $W/2$. A band filled to the fraction $x$ is occupied up to the energy $-W/2+Wx$, and its kinetic energy is

$$T(x)=\int_{-W/2}^{-W/2+Wx}\frac{e\,de}{W}=\frac{(Wx-W/2)^2-W^2/4}{2W}=-\frac W2\,x(1-x). \tag{2}$$

Its second derivative is $+W$, so this contribution is convex. A partly filled band gains energy because its bonding states are filled first, while a full band gains nothing. One half-filled band of the example gives $-0.25$ eV.

With diagonal $x$, each band is filled separately. Since $\sum_m x_m=1$, the sum over orbitals is

$$\sum_mT(x_m)=-\frac W2\Big(1-\sum_mx_m^2\Big).$$

For flat bands this has the same form as the concave part of (1), with the opposite sign.

## Weighing the terms with diagonal occupations

The crystal field adds the linear term $\sum_m\varepsilon_mx_m$. Up to a constant,

$$E=\sum_m\varepsilon_mx_m+\frac a2\Big(1-\sum_mx_m^2\Big),\qquad a=u-W, \tag{3}$$

on the region $x_m\ge0$, $\sum_mx_m=1$. The sign of $a$ decides the shape of the energy surface.

**Hybridization dominates, $u<W$.** The energy is strictly convex on a convex region, so it has one minimum. While all three orbitals are occupied, setting the derivative of (3) equal to a common multiplier gives $\varepsilon_m+(W-u)x_m=\mu$. Summing over $m$ fixes $\mu$, and

$$x_m=\frac13+\frac{\bar\varepsilon-\varepsilon_m}{W-u},$$

where $\bar\varepsilon$ is the mean level. At $U=0$ this gives 0.45, 0.35 and 0.20. As $u$ grows the denominator shrinks and the polarization increases. Once only the two lowest orbitals are occupied, the same condition gives $x_0=\tfrac12+\Delta_1/[2(W-u)]$. This reaches 1 at $u=W-\Delta_1$, that is at $U=1.8/0.81=2.222$ eV. The lowest orbital is therefore full before any metastable state exists.

**Equal strengths, $u=W$.** The energy is linear, and its one minimum is the corner $x_0=1$.

**The Hubbard term dominates, $u>W$.** Move an amount $\delta$ from orbital $b$ to orbital $c$. The sum of squares changes by $2\delta(x_c-x_b)+2\delta^2$, so

$$\delta E=\big[\varepsilon_c-\varepsilon_b-a(x_c-x_b)\big]\delta-a\delta^2. \tag{4}$$

If both orbitals are partly occupied, $\delta$ may have either sign. One sign makes the linear term negative or zero, and the quadratic term is negative, so the energy falls. Minima can then lie only at corners, where one orbital is full.

At the corner $x_m=1$, a transfer to orbital $k$ has the initial slope

$$\varepsilon_k-\varepsilon_m+u-W. \tag{5}$$

Every small displacement from the corner is a sum of such transfers, so the corner is a minimum if all these slopes are positive. If one slope is zero or negative, the term $-a\delta^2$ makes the energy fall. For $m\ge1$ the most demanding case is $k=0$, which requires $\Delta_m<u-W$. The result is

$$\text{number of minima}=\begin{cases}1,&u\le W,\\ \#\{m:\Delta_m<u-W\},&u>W.\end{cases} \tag{6}$$

Crossing the hybridization scale does not by itself add a minimum. The $m$-th metastable ordering, $m\ge1$, appears at

$$U_m=\frac{W+\Delta_m}{w^2}.$$

In the example $u=W$ corresponds to $U=2.469$ eV. The second minimum appears at $2.2/0.81=2.716$ eV (0.0998 hartree) and the third at $2.5/0.81=3.086$ eV (0.1134 hartree). An enumeration of all band fillings on 60 $k$ points finds one minimum at $U=2.6$ eV, two at 2.9 eV and three at 3.3 eV, as (6) requires.

The slope (5) is also a band gap. Differentiating $E_U$ with respect to $x_m$ gives the potential $wU/2-ux_m$. The top of the full band $m$ lies at $\varepsilon_m+W/2+wU/2-u$, and the bottom of the empty band $k$ at $\varepsilon_k-W/2+wU/2$. Their difference is (5). An upper ordering survives in the restricted problem when its own potential keeps its band below all the others. A self-consistent run started in orbital 2 at $U=2.9$ eV, below that orbital's threshold, ended in orbital 0 even though $x$ stayed diagonal.

## The height of the occupation barrier

Starting from full orbital $m$, move a fraction $y$ to orbital 0. Equation (4) gives

$$E(y)-E(0)=(a-\Delta_m)y-ay^2 .$$

The derivative vanishes at $y=(a-\Delta_m)/(2a)$, where the energy has risen by

$$B_m=\frac{(a-\Delta_m)^2}{4a}. \tag{7}$$

At $U=5$ eV, $u=4.05$ eV and $a=2.05$ eV. Then $B_1=1.85^2/8.2=0.417$ eV and $B_2=1.55^2/8.2=0.293$ eV. These are heights along the straight path, hence upper bounds on the lowest pass within diagonal occupations.

Halfway from orbital 1 to orbital 0 the contributions can be read off separately:

- The Hubbard term costs $1.2375-0.225=1.0125$ eV.
- Hybridization returns $2\times0.25=0.5$ eV.
- The crystal field returns $0.1$ eV.

The net cost is 0.4125 eV, slightly below the maximum because the maximum lies at $y=0.45$.

## How much depends on the flat band

The corner slope involves the top of one band and the bottom of another. Equation (5) therefore holds for any common band shape with edges at $\pm W/2$. The total count (6) needs more, because other shapes allow minima with mixed occupations.

Take two degenerate orbitals with bands $-(W/2)\cos q$, where $q$ is uniform between 0 and $\pi$. Filling up to $q=\pi x$ gives $T(x)=-(W/2\pi)\sin\pi x$. With occupations $x$ and $1-x$, the two kinetic terms are equal, and up to a constant

$$E(x)=-\frac W\pi\sin\pi x+u\,x(1-x),\qquad E'(x)=-W\cos\pi x+u(1-2x).$$

With $s=1-2x$ we have $\cos\pi x=\sin(\pi s/2)$. Stationary points therefore satisfy $s=0$ or $\sin(\pi s/2)/s=u/W$. For $s$ between 0 and 1 the left side falls steadily from $\pi/2$ to 1. There are three cases:

- For $u<W$ the equal mixture is the one minimum.
- For $W<u<\pi W/2$ both corners are minima, since the slope at $x=0$ is $u-W>0$. The mixture is still a minimum, since $E''(\tfrac12)=\pi W-2u>0$. There are three minima.
- For $u>\pi W/2$ the two corners remain.

Enumeration gives 1, 3, 3 and 2 minima at $u/W=0.8$, 1.3, 1.5 and 1.65.

## Rotation removes the barrier

Now let $x$ have off-diagonal elements. Put every site's electron in the same superposition

$$|\varphi\rangle=\cos\theta\,|m\rangle+\sin\theta\,|0\rangle,\qquad \rho_k=|\varphi\rangle\langle\varphi|\ \text{ for all }k .$$

The hopping energy is $\langle\varphi|\langle t(k)\rangle|\varphi\rangle=0$. The Hubbard energy is constant, because the state is a pure orbital at every $\theta$. What remains is the crystal field:

$$E(\theta)-E(0)=\varepsilon_m\cos^2\theta+\varepsilon_0\sin^2\theta-\varepsilon_m=-\Delta_m\sin^2\theta. \tag{8}$$

The energy falls from the start. No upper corner is a minimum of the unrestricted problem, for any $U$ and any hopping with zero average, including orbital-dependent hopping. If $t(k)$ also couples orbital $m$ to other orbitals, however, the pure corner is not a stationary state, and (8) says nothing about the stability of the relaxed state near it. For $m=1$ the energy changes by $-0.1$ eV at 45° and $-0.2$ eV at 90°, whereas the diagonal path had a barrier of 0.417 eV.

Both paths pass through the same diagonal occupations, $\cos^2\theta$ and $\sin^2\theta$. On the diagonal path each occupied state is pure orbital $m$ or pure orbital 0, and both bands fill from the bottom, so the lowest $k$ points hold both orbitals and the highest hold none. On the rotation path, each $k$ state is a coherent superposition. The off-diagonal elements then add $2\cos^2\theta\sin^2\theta$ to $\mathrm{Tr}\,x^2$ and restore it to $\cos^4\theta+\sin^4\theta+2\cos^2\theta\sin^2\theta=1$. The penalty for mixing disappears.

## The unrestricted count

For equal flat bands, exactly one minimum remains at every $U\ge0$. The proof first limits the candidates and then shows that one survives.

At a local minimum, the energy must not fall to first order towards any other allowed set of density matrices. The $\rho_k$ must therefore minimize the band energy of the mean-field Hamiltonian $t(k)+A$, where $A=\varepsilon-ux$ plus a constant. Since $t(k)$ is the same number for all orbitals, the eigenvectors of $A$ serve at every $k$, and each is filled according to its eigenvalue. Thus $x$ is a function of $A$ and commutes with it. It then also commutes with $\varepsilon=A+ux$ minus the constant. The levels are distinct, so $x$ is diagonal.

A local minimum among all states is also one among diagonal states. The candidates are therefore those counted by (6), and (8) removes every upper corner. At most one is left.

To show that it is a minimum, let $x$ have eigenvalues $\lambda_0\ge\lambda_1\ge\dots$. In its eigenbasis, the kinetic energy is at least $\sum_jT(\lambda_j)$, because $T$ is the lowest energy at given filling. The Hubbard energy depends on the $\lambda_j$ alone. For the crystal field, let $S_j=x_{00}+\dots+x_{jj}$. Rearranging the sum gives

$$\mathrm{Tr}\,\varepsilon x=\varepsilon_{M-1}-\sum_{j=0}^{M-2}(\varepsilon_{j+1}-\varepsilon_j)S_j .$$

Each $S_j$ is a sum of the eigenvalues with weights between 0 and 1 that total $j+1$. It cannot exceed $\lambda_0+\dots+\lambda_j$, so $\mathrm{Tr}\,\varepsilon x\ge\sum_j\varepsilon_j\lambda_j$. Every state therefore lies at or above the diagonal state with occupations $\lambda_j$. The lowest diagonal minimum is the global minimum of the unrestricted problem.

## Why a calculation can still stay in an upper ordering

With diagonal hopping, a diagonal $x$ produces a diagonal mean-field Hamiltonian. When the gap (5) is open, the filled orbital is reproduced in each cycle. At $U=5$ eV, diagonal starts in the three orbitals were still there after 200 cycles, with energies 0.225, 0.425 and 0.725 eV. The upper two are saddles held by symmetry.

Now add a small real off-diagonal element $x_{m0}=\eta$. It enters the Hamiltonian as $-u\eta$. The direct gap from the filled orbital $m$ to orbital 0 is

$$g_k=u-\Delta_m+t_0(k)-t_m(k)>0 .$$

First-order perturbation theory mixes orbital 0 into the filled state with amplitude $(-u\eta)/(-g_k)=u\eta/g_k$. After one undamped cycle,

$$\eta'=u\Big\langle\frac1{g_k}\Big\rangle\eta,\qquad u\Big\langle\frac1{g_k}\Big\rangle\ge\frac u{u-\Delta_m}>1 .$$

The inequality holds because $1/g$ is convex and $\langle g_k\rangle=u-\Delta_m$. Unequal diagonal hopping thus cannot stabilize the upper ordering. For $m=1$ and equal bands the factor is $4.05/3.85=1.052$. For one orbital-dependent choice of hopping the program gives 1.136. Growth alone does not mark an upper ordering, however. With the same hopping, a tilt of the lowest orbital towards orbital 1 has the factor $u\langle1/(u+\Delta_1+t_1-t_0)\rangle=1.013$, so the lowest corner is unstable too.

The growth is slow because $\Delta_1$ is small compared with $u$. Starting from a tilt of $10^{-3}$ rad with equal bands, the orbital was half rotated after 137 cycles. Equation (8) gives the energy change between the first two outputs as $0.2\times10^{-6}\,(1.0519^4-1.0519^2)\approx2.4\times10^{-8}$ eV, as printed. A run that stops when the energy changes by less than $10^{-6}$ eV would stop there, close to a saddle.

Undamped cycles cannot raise the energy. Since $E$ is concave in the $\rho_k$, it lies below its tangent, and filling the lowest mean-field states minimizes that tangent. At $U=5$ eV, 12 of 12 random unrestricted starts reached orbital 0. This is a numerical check on a sample; the count itself rests on the proof above.

## Where the conclusions stop

If two levels are degenerate, uniform rotation of a pure orbital between them leaves the energy unchanged. Their corners are then not isolated minima of the unrestricted problem, and with unequal hopping they need not be minima at all, because the rotated state can relax further. Orderings that differ from site to site need a larger cell and are not counted here.

When hopping couples the filled orbital to other orbitals, the self-consistent upper ordering is not the pure corner, and its stability is not settled here. With diagonal hopping, a true barrier against uniform rotation requires something the model leaves out. Examples are an interaction energy that depends on orbital orientation, a lattice distortion that lowers the energy of the pure orbitals more than that of their superpositions, or a sphere weight that differs between orbitals. Whether such a term outweighs $\Delta_m$ must be established for the material. A practical test of an upper solution is to break the site symmetry, add a visible off-diagonal occupation, and continue the cycles well beyond the first small energy change.

## Numbers as computed

```
levels (eV): [0.  0.2 0.5]  band width W (eV): 2.0
sphere weight w: 0.9  w^2: 0.8100
Hubbard energy at U = 5.0 eV, pure orbital: 0.2250 eV
Hubbard energy, equal mixture of two orbitals: 1.2375 eV
kinetic energy of a half-filled flat band: -0.2500 eV
U (eV), w^2 U (eV), number of minima, occupations of the lowest one:
  0.0  0.000  1   [0.45 0.35 0.2 ]
  1.3  1.053  1   [0.583 0.367 0.05 ]
  2.0  1.620  1   [0.767 0.233 0.   ]
  2.6  2.106  1   [1. 0. 0.]
  2.9  2.349  2   [1. 0. 0.]
  3.3  2.673  3   [1. 0. 0.]
  5.0  4.050  3   [1. 0. 0.]
U above which full occupation of orbital m is a minimum:
  m = 0: 2.222 eV = 0.08167 hartree
  m = 1: 2.716 eV = 0.09981 hartree
  m = 2: 3.086 eV = 0.11342 hartree
U at which w^2 U = W: 2.469 eV
occupation barrier from orbital 1 to 0 at U = 5.0 eV: 0.4174 eV
occupation barrier from orbital 2 to 0 at U = 5.0 eV: 0.2930 eV
two degenerate cosine bands, w^2 U / W and number of minima:
  0.80  1
  1.30  3
  1.50  3
  1.65  2
rotation of orbital 1 to 0, energy change at 45, 90 deg (eV): -0.1000 -0.2000
rotation of orbital 2 to 0, energy change at 45, 90 deg (eV): -0.2500 -0.5000
tilt growth per cycle from orbital 1, equal bands: 1.0519
tilt growth per cycle, orbital-dependent bands: 1.1362
diagonal start in orbital 0, energy after 200 cycles: 0.2250 eV
diagonal start in orbital 1, energy after 200 cycles: 0.4250 eV
diagonal start in orbital 2, energy after 200 cycles: 0.7250 eV
initial tilt: 1e-03 rad; cycles until half rotated: 137
energy drop between cycles 1 and 2: 2.36e-08 eV
start in orbital 2 at U = 2.9 eV, final occupation of orbital 0: 1.000
unrestricted random starts reaching orbital 0: 12 of 12
```
